**Spinodal of a symmetric hafnia-silica regular solution**

The program tests $T_s(x)=2\Omega x(1-x)/k$, where $x$ is the fraction of HfO$_2$ formula units, $\Omega$ the interaction energy and $k$ Boltzmann's constant. It asserts that this formula agrees with the temperature at which a small composition split stops costing free energy. Bond counting on a random lattice and the count of arrangements test the enthalpy and entropy, and a free two-phase minimization tests the binodal. Further assertions cover the growth and decay of noise in a diffusion model, finite wavelengths, asymmetry, coherency stress, the Bethe approximation and the thermodynamic relations used for crystallization. For $\Omega=0.42$ eV and $x=0.30$, the output gives a spinodal temperature of 2047 K and a gap top of 2437 K. With in-plane strain blocked and the rough volumes used, unrelaxed stress lowers the limit for long composition waves in depth to 780 K. This does not show that a glass film is stable at the 1300 K anneal: the 0.035 nm$^3$ used for HfO$_2$ is the volume in the crystal, and a slightly larger volume of about 0.037 nm$^3$ already puts the limit back at 1300 K. With the rough fusion data used and equal heat capacities assumed for liquid and crystal, crystallization of hafnia releases 7.6 times as much free energy at the anneal as separation into two glasses.

## Program and output

```python
# Result under test: a symmetric regular solution of HfO2 and SiO2 with
#   g(x,T) = W x(1-x) + kT [x ln x + (1-x) ln(1-x)]   per formula unit
# has the spinodal temperature T_s(x) = 2 W x(1-x)/k.
# x: fraction of HfO2 formula units, W: interaction energy (eV),
# k: Boltzmann constant (eV/K), T: temperature (K).
# Also tested: binodal, growth of fluctuations, and neglected effects.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammaln

k = const.k / const.e
W = 0.42                 # rough interaction energy, eV
x_film = 0.30            # hafnia fraction of the film
T_anneal = 1300.0        # K
z = 6                    # neighbours on a simple cubic lattice
layers = 9               # cation layers in the film
v_hafnia, v_silica = 0.035, 0.045   # rough volumes, nm^3
young, poisson = 120.0, 0.20        # rough elastic constants, GPa and 1
H_fusion, T_melt = 0.9, 3000.0      # rough hafnia fusion data, eV and K
skew = 0.10              # trial asymmetry of the interaction


def g_mix(x, T, s=0.0):
    enthalpy = W * x * (1 - x) * (1 + s * (1 - 2 * x))
    return enthalpy + k * T * (x * np.log(x) + (1 - x) * np.log(1 - x))


def T_spinodal(x):
    return 2 * W * x * (1 - x) / k


def T_binodal(x):
    return W * (1 - 2 * x) / (k * np.log((1 - x) / x))


def split_cost(x, T, s=0.0, d=1e-3):
    return g_mix(x + d, T, s) + g_mix(x - d, T, s) - 2 * g_mix(x, T, s)


T_c = W / (2 * k)

# Enthalpy from explicit bond counting in a random lattice
rng = np.random.default_rng(5)
side = 40
sites = np.zeros(side**3, dtype=int)
n_hafnia = round(x_film * side**3)
sites[:n_hafnia] = 1
rng.shuffle(sites)
sites = sites.reshape(side, side, side)
e_hh, e_ss = -0.30, -0.20
e_hs = (e_hh + e_ss) / 2 + W / z
bond_energy = np.array([[e_ss, e_hs], [e_hs, e_hh]])
total = sum(bond_energy[sites, np.roll(sites, 1, axis=ax)].sum()
            for ax in range(3))
fraction = n_hafnia / side**3
pure = z / 2 * (fraction * e_hh + (1 - fraction) * e_ss)
H_counted = total / side**3 - pure
H_formula = W * x_film * (1 - x_film)
assert abs(H_counted / H_formula - 1) < 0.02   # sampling noise

# Entropy from the number of arrangements of a large finite system
n = 10**6
n1 = x_film * n
S_counted = (gammaln(n + 1) - gammaln(n1 + 1) - gammaln(n - n1 + 1)) / n
S_formula = -(x_film * np.log(x_film) + (1 - x_film) * np.log(1 - x_film))
assert abs(S_counted - S_formula) < 1e-4       # finite-size correction

# Spinodal from the definition: a small split becomes free of cost
for x in (0.1, 0.2, 0.3, 0.5, 0.7, 0.9):
    T_root = brentq(lambda T: split_cost(x, T), 10, 6000)
    assert abs(T_root / T_spinodal(x) - 1) < 3e-4

# Nature of the top of the gap, by symbolic differentiation
xs, Ws, kT = sp.symbols("x W kT", positive=True)
g_sym = Ws*xs*(1-xs) + kT*(xs*sp.log(xs) + (1-xs)*sp.log(1-xs))
top = {xs: sp.Rational(1, 2), Ws: 2 * kT}
assert sp.simplify(sp.diff(g_sym, xs, 2).subs(top)) == 0
assert sp.simplify(sp.diff(g_sym, xs, 3).subs(top)) == 0
assert sp.simplify(sp.diff(g_sym, xs, 4).subs(top) - 32 * kT) == 0
best = minimize_scalar(
    lambda x: -brentq(lambda T: split_cost(x, T), 10, 6000),
    bounds=(0.2, 0.8), method="bounded")
assert abs(best.x - 0.5) < 1e-3 and abs(-best.fun / T_c - 1) < 1e-4

# Spinodal compositions at the anneal temperature
root = np.sqrt(1 - T_anneal / T_c)
x_low, x_high = (1 - root) / 2, (1 + root) / 2
low_num = brentq(lambda x: split_cost(x, T_anneal), 0.02, 0.5)
high_num = brentq(lambda x: split_cost(x, T_anneal), 0.5, 0.98)
assert abs(low_num - x_low) < 1e-4 and abs(high_num - x_high) < 1e-4


# Binodal from free minimization of a two-phase mixture
def two_phase(pair, T, x0):
    x1, x2 = pair
    if not (1e-9 < x1 < x0 < x2 < 1 - 1e-9):
        return 10.0
    w2 = (x0 - x1) / (x2 - x1)
    return (1 - w2) * g_mix(x1, T) + w2 * g_mix(x2, T)


def coexist(T, x0, start):
    return minimize(two_phase, start, args=(T, x0), method="Nelder-Mead",
                    options=dict(xatol=1e-10, fatol=1e-15,
                                 maxiter=4000, maxfev=8000))


for T_test in (T_anneal, 1800.0):
    fit = coexist(T_test, 0.4, (0.15, 0.8))
    assert abs(T_binodal(fit.x[0]) / T_test - 1) < 1e-4
    assert abs(fit.x[0] + fit.x[1] - 1) < 1e-5
x_grid = np.linspace(0.01, 0.499, 300)
assert np.all(T_binodal(x_grid) >= T_spinodal(x_grid))
phases = coexist(T_anneal, x_film, (0.1, 0.8))
x_bin_low, x_bin_high = phases.x
assert abs(T_binodal(x_bin_low) / T_anneal - 1) < 1e-4
gain_unmix = g_mix(x_film, T_anneal) - phases.fun


# Conserved diffusion on a stack of layers, just below and above T_s
def noise_ratio(T, steps=10000, dt=0.2):
    noise = np.random.default_rng(8).normal(size=128)
    p = x_film + 1e-4 * (noise - noise.mean())
    before = p.std()
    for _ in range(steps):
        near = np.roll(p, 1) + np.roll(p, -1)
        mu = W / z * (4 * (1 - 2*p) + 2 - 2*near) + k*T*np.log(p/(1-p))
        p = p + dt * (np.roll(mu, 1) + np.roll(mu, -1) - 2 * mu)
    return p.std() / before


T_s = T_spinodal(x_film)
grow, decay = noise_ratio(0.95 * T_s), noise_ratio(1.05 * T_s)
assert grow > 10 and decay < 0.5


# Gradient cost: stability limit of a wave, from bond energies directly
def wave_limit(mode, count, d=1e-3):
    wave = np.cos(2 * np.pi * mode * (np.arange(count) + 0.5) / count)
    dU = dS = 0.0
    for sign in (1, -1):
        p = x_film + sign * d * wave
        q = np.roll(p, 1)
        U = W / z * np.mean(4*p*(1-p) + p*(1-q) + q*(1-p))
        S = -k * np.mean(p * np.log(p) + (1 - p) * np.log(1 - p))
        dU += U - H_formula
        dS += S - k * S_formula
    return dU / dS


def T_wave(phase):
    return T_s * (1 - (1 - np.cos(phase)) / 3)


for mode in (3, 20, 70, 130):
    assert abs(wave_limit(mode, 300)/T_wave(2*np.pi*mode/300) - 1) < 1e-4
v_mean = (v_hafnia + v_silica) / 2
a = v_mean ** (1 / 3)
thickness = layers * a
# A film with mirror surfaces is half of a periodic stack of twice its size
T_depth = T_wave(np.pi / layers)
assert abs(wave_limit(1, 2 * layers) / T_depth - 1) < 1e-4
wave_min = 2 * np.pi * a / np.arccos(1 - 3 * (1 - T_anneal / T_s))
last = max(m for m in range(1, 151) if wave_limit(m, 300) > T_anneal)
assert 300 * a / (last + 1) <= wave_min <= 300 * a / last


# Asymmetric interaction
def T_skew(x):
    return W * x * (1 - x) * (2 + 6 * skew * (1 - 2 * x)) / k


for x in (0.2, 0.3, 0.7):
    T_root = brentq(lambda T: split_cost(x, T, skew), 10, 6000)
    assert abs(T_root / T_skew(x) - 1) < 3e-4

# Coherency stress: in-plane strain blocked, normal strain free to relax
eta = (v_hafnia - v_silica) / (3 * v_mean)
Y = young / (1 - poisson)
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))


def elastic_energy(normal):
    parts = np.array([-eta, -eta, normal - eta])
    return lame / 2 * parts.sum()**2 + shear * (parts**2).sum()


relaxed = minimize_scalar(elastic_energy).fun
assert abs(relaxed / (Y * eta**2) - 1) < 1e-6
GPa_to_eV_nm3 = 1e9 * 1e-27 / const.e
elastic_term = 2 * eta**2 * Y * GPa_to_eV_nm3 * v_mean
T_coherent = x_film * (1 - x_film) * (2 * W - elastic_term) / k

# Short-range order: Bethe approximation at equal composition
J = W / (2 * z)
T_bethe = J / (k * np.arctanh(1 / (z - 1)))


def order_field(T):
    field = 1.0
    for _ in range(5000):
        field = (z-1) * np.arctanh(np.tanh(J/(k*T)) * np.tanh(field))
    return field


assert order_field(0.98 * T_bethe) > 0.05
assert order_field(1.02 * T_bethe) < 1e-6


# Competition from crystalline hafnia, equal heat capacities assumed
def fusion_gain(T):
    return H_fusion * (1 - T / T_melt)


integral = quad(lambda t: H_fusion / t**2, T_anneal, T_melt)[0]
assert abs(T_anneal * integral - fusion_gain(T_anneal)) < 1e-8
mu_hafnia = k * T_s * np.log(x_film) + W * (1 - x_film)**2
step = 1e-5
slope = (g_mix(x_film+step, T_s) - g_mix(x_film-step, T_s)) / (2*step)
assert abs(g_mix(x_film, T_s) + (1-x_film)*slope - mu_hafnia) < 1e-7
excess = mu_hafnia + fusion_gain(T_s)
gain_crystal = g_mix(x_film, T_anneal) + x_film * fusion_gain(T_anneal)

print(f"Interaction energy W: {W:.2f} eV per formula unit")
print(f"W, molar: {W * const.e * const.N_A / 1000:.1f} kJ/mol")
print(f"Film hafnia fraction: {x_film:.2f}")
print(f"Anneal temperature: {T_anneal:.0f} K")
print(f"kT at anneal: {k * T_anneal:.4f} eV")
for x in (0.1, 0.2, 0.3, 0.4, 0.5):
    print(f"Spinodal temperature at x={x:.1f}: {T_spinodal(x):.0f} K")
print(f"Top of the gap T_c: {T_c:.0f} K")
print(f"Film spinodal in Celsius: {T_s - const.zero_Celsius:.0f} C")
print(f"Film binodal temperature: {T_binodal(x_film):.0f} K")
print(f"Spinodal limits at anneal, x: {x_low:.3f} and {x_high:.3f}")
print(f"Binodal limits at anneal, x: {x_bin_low:.4f}, {x_bin_high:.4f}")
curvature = k * T_anneal / (x_film * (1 - x_film)) - 2 * W
print(f"Curvature g'' of film at anneal: {curvature:.3f} eV")
print(f"Free energy gained by unmixing: {gain_unmix:.4f} eV")
print(f"Noise ratio after diffusion, 0.95 T_s: {grow:.3g}")
print(f"Noise ratio after diffusion, 1.05 T_s: {decay:.3g}")
print(f"T_s change for 0.05 eV in W: {T_s * 0.05 / W:.0f} K")
print(f"Lattice spacing: {a:.3f} nm")
print(f"Film thickness, {layers} layers: {thickness:.2f} nm")
print(f"Shortest unstable wavelength at anneal: {wave_min:.2f} nm")
print(f"Limit for first depth mode: {T_depth:.0f} K")
print(f"Asymmetry parameter s: {skew:.2f}")
print(f"Asymmetric T_s at x=0.3: {T_skew(0.3):.0f} K")
print(f"Asymmetric T_s at x=0.7: {T_skew(0.7):.0f} K")
print(f"Volumes HfO2, SiO2: {v_hafnia:.3f}, {v_silica:.3f} nm^3")
print(f"Young modulus: {young:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"Biaxial modulus Y: {Y:.0f} GPa")
print(f"Linear strain per unit x: {eta:.4f}")
print(f"Elastic term 2 eta^2 Y v: {elastic_term:.3f} eV")
print(f"Stressed limit, long depth waves: {T_coherent:.0f} K")
print(f"T_c in Bethe approximation: {T_bethe:.0f} K")
print(f"Bethe T_c / regular T_c: {T_bethe / T_c:.3f}")
print(f"Hafnia fusion: {H_fusion:.1f} eV at {T_melt:.0f} K")
print(f"Hafnia crystallization drive at film T_s: {excess:.3f} eV")
print(f"Gain, crystal hafnia + silica glass: {gain_crystal:.3f} eV")
print(f"Crystallization gain / unmixing gain: {gain_crystal/gain_unmix:.1f}")
print("all good")
```

Output:

```
Interaction energy W: 0.42 eV per formula unit
W, molar: 40.5 kJ/mol
Film hafnia fraction: 0.30
Anneal temperature: 1300 K
kT at anneal: 0.1120 eV
Spinodal temperature at x=0.1: 877 K
Spinodal temperature at x=0.2: 1560 K
Spinodal temperature at x=0.3: 2047 K
Spinodal temperature at x=0.4: 2339 K
Spinodal temperature at x=0.5: 2437 K
Top of the gap T_c: 2437 K
Film spinodal in Celsius: 1774 C
Film binodal temperature: 2301 K
Spinodal limits at anneal, x: 0.158 and 0.842
Binodal limits at anneal, x: 0.0283, 0.9717
Curvature g'' of film at anneal: -0.307 eV
Free energy gained by unmixing: 0.0226 eV
Noise ratio after diffusion, 0.95 T_s: 95.5
Noise ratio after diffusion, 1.05 T_s: 0.125
T_s change for 0.05 eV in W: 244 K
Lattice spacing: 0.342 nm
Film thickness, 9 layers: 3.08 nm
Shortest unstable wavelength at anneal: 1.29 nm
Limit for first depth mode: 2006 K
Asymmetry parameter s: 0.10
Asymmetric T_s at x=0.3: 2293 K
Asymmetric T_s at x=0.7: 1801 K
Volumes HfO2, SiO2: 0.035, 0.045 nm^3
Young modulus: 120 GPa; Poisson ratio: 0.20
Biaxial modulus Y: 150 GPa
Linear strain per unit x: -0.0833
Elastic term 2 eta^2 Y v: 0.520 eV
Stressed limit, long depth waves: 780 K
T_c in Bethe approximation: 2003 K
Bethe T_c / regular T_c: 0.822
Hafnia fusion: 0.9 eV at 3000 K
Hafnia crystallization drive at film T_s: 0.279 eV
Gain, crystal hafnia + silica glass: 0.173 eV
Crystallization gain / unmixing gain: 7.6
all good
```
